Wannier-Fourier interpolation of electron-phonon matrix elements: notes for fcc Pb with spinor Wannier functions

1. Premises and conventions

I treat the inside of a Pb contact as a perfect, nonmagnetic fcc crystal. It has N primitive cells and periodic boundary conditions. R is a lattice vector, and μ = (κ,α) labels atom κ in the cell and Cartesian direction α. For Pb there is one atom per cell, so μ = α.

The one-electron Hamiltonian H acts on two-component spinors. Its potential V includes spin-orbit coupling. I write ∂_{μR}V for the derivative of the self-consistent V with respect to the displacement u_{μR}, taken at equilibrium. A bracket ⟨f|A|h⟩ contains the integral over space and the sum over both spin components.

The Bloch states |ψ_nk⟩ are normalised to one in the whole crystal, and |ψ_n,k+K⟩ = |ψ_nk⟩ for each reciprocal lattice vector K. When k+q leaves the chosen zone, I therefore use the stored state at the folded point, phase included.

A set of J orthonormal spinor Wannier functions per cell, |w_aR⟩, is fixed. They are lattice translates of |w_a0⟩ and define

(1) |ψᵂ_ak⟩ = N^(−1/2) Σ_R exp(ik·R) |w_aR⟩ = Σ_n |ψ_nk⟩ U_na(k), with U†U = 1.

U is square for an isolated group of bands. It has more rows than columns when the J functions are drawn from a larger group. In the second case I assume that the listed bands contain the Wannier space.

A displacement pattern of wavevector q changes the potential by

(2) ∂_{μq}V = Σ_R exp(iq·R) ∂_{μR}V.

The matrix element in the atomic-displacement basis is

(3) g^μ_mn(k,q) = ⟨ψ_m,k+q| ∂_{μq}V |ψ_nk⟩.

It has the unit energy per length. Phonon eigenvectors enter at the end.

2. From Bloch states to the lattice

Inserting (1) into (3) gives the matrix between the Wannier-gauge Bloch states:

(4) G^μ(k,q) = U†(k+q) g^μ(k,q) U(k).

I now evaluate the same matrix with the lattice sums in (1) and (2):

G^μ_ab(k,q) = (1/N) Σ_{R,R′,R″} exp[−i(k+q)·R + iq·R′ + ik·R″] ⟨w_aR|∂_{μR′}V|w_bR″⟩.

A translation by −R moves the Wannier functions and the displaced atom together. It acts on position and leaves the spin components alone, so the spinor bracket depends on R″−R and R′−R. I call these R_e and R_p and define

D^μ_ab(R_e,R_p) = ⟨w_a0| ∂_{μR_p}V |w_bR_e⟩.

The phase becomes exp[i(k·R_e + q·R_p)]. The remaining sum over R gives N, which cancels 1/N:

(5) G^μ(k,q) = Σ_{R_e,R_p} exp[i(k·R_e + q·R_p)] D^μ(R_e,R_p).

3. The coarse-mesh transform

Let the coarse k mesh contain N_e points and the coarse q mesh N_p points. Both are uniform, contain Γ and consist of allowed wavevectors of the crystal. The q mesh is a subset of the k mesh, so k+q folds back onto the k mesh. Define

(6) g^μ(R_e,R_p) = [1/(N_e N_p)] Σ_{k,q} exp[−i(k·R_e + q·R_p)] U†(k+q) g^μ(k,q) U(k).

To see what this object is, I put (5) into (6). The average of exp[ik·(R−R_e)] over the k mesh is 1 if R−R_e is a vector T_e of the supercell lattice belonging to that mesh, and 0 otherwise. The q average acts likewise with vectors T_p. Hence

(7) g^μ(R_e,R_p) = Σ_{T_e,T_p} D^μ(R_e+T_e, R_p+T_p).

The coarse transform is the true lattice matrix element plus its periodic images.

I choose sets S_e and S_p with one representative of each lattice vector modulo the respective supercell. They have N_e and N_p members. At arbitrary k′ and q′ the inverse sum is

(8) G̃^μ(k′,q′) = Σ_{R_e∈S_e} Σ_{R_p∈S_p} exp[i(k′·R_e + q′·R_p)] g^μ(R_e,R_p).

There is no prefactor here, because (6) already carries 1/(N_e N_p).

4. Rotation to electron and phonon eigenstates

The Hamiltonian is treated in the same way. With E(k) the diagonal matrix of band energies,

H(R) = (1/N_e) Σ_k exp(−ik·R) U†(k)E(k)U(k),
Hᵂ(k′) = Σ_{R∈S_e} exp(ik′·R) H(R),
Hᵂ(k′)V(k′) = V(k′)Ē(k′).

The columns of the unitary matrix V(k′) are the interpolated electron eigenvectors, and Ē(k′) holds the interpolated energies.

For the phonons, the force constants obtained from the coarse q mesh are summed with exp(iq′·R) and divided by √(M_κM_κ′). Diagonalising this dynamical matrix gives frequencies ω_ν and orthonormal eigenvectors e_μν(q′). The displacement operator is

u_μR = N^(−1/2) Σ_qν √[ħ/(2M_κω_qν)] e_μν(q) exp(iq·R) (b_qν + b†_−qν), with e(−q) = e(q)*.

Multiplying by ∂_{μR}V and summing over μ and R collects (2). For ω_ν > 0 the interpolated coupling is thus

(9) g_ν(k′,q′) = Σ_μ √[ħ/(2M_κω_ν(q′))] e_μν(q′) V†(k′+q′) G̃^μ(k′,q′) V(k′).

It is an energy, and N^(−1/2) stays outside it in the coupling Hamiltonian. Equations (6), (8) and (9) are the interpolation formula.

5. What the formula reproduces

On the coarse mesh. Put (6) into (8) with k′ and q′ on the coarse meshes. The sum of exp[i(k′−k)·R_e] over S_e is N_e if k = k′ modulo a reciprocal lattice vector, and 0 otherwise. The q sum behaves likewise. So G̃ = G at these points, whatever the range of D.

The same argument gives Hᵂ(k) = U†EU there. If U is square, then E(UV) = (UV)Ē. With equal ordering of the energies, Θ = UV commutes with E, so it contains phases and rotations among degenerate states. The rotated matrix is V†(k+q)G^μV(k) = Θ†(k+q) g^μ(k,q) Θ(k). The input is recovered up to this choice of eigenvectors, and sums of |g|² over complete degenerate groups are recovered unchanged. If U is rectangular, the result is the matrix element between the states Σ_n|ψ_nk⟩(UV)_nj, which diagonalise H inside the Wannier space.

Between the mesh points. Equations (5), (7) and (8) give G̃−G as a sum over all (R_e,R_p) of D times a difference of two phase factors, one at the representative and one at the vector itself. The difference vanishes inside S_e×S_p and has modulus at most 2 outside. Therefore

(10) ‖G̃^μ − G^μ‖ ≤ 2 Σ_outside ‖D^μ(R_e,R_p)‖.

If D vanishes outside S_e×S_p, then G̃ = G at every allowed k′ and q′.

Bloch gauge. Let the Bloch states be mixed by unitary matrices Φ(k), |ψ′⟩ = |ψ⟩Φ(k), while the Wannier functions stay fixed. Then U becomes Φ†(k)U(k), and g^μ becomes Φ†(k+q)g^μΦ(k). In (4) each Φ meets its Φ† and drops out. So g^μ(R_e,R_p), and everything interpolated from it, is independent of the Bloch gauge.

6. Numerical illustration: a spinor model on the fcc Pb lattice

I take one Kramers pair of even-parity spinor Wannier functions per site (J = 2). Let d be one of the 12 nearest-neighbour vectors, d̂ its unit vector, and C(d) the four sites that are nearest neighbours of both 0 and d. I assume that D vanishes unless R_e = d, and that

D^α(d,R_p) = γ d̂_α [δ(R_p,d) − δ(R_p,0)] 1 + iλ (d̂×σ)_α [δ(R_p,0) + δ(R_p,d) − ½Σ_{c∈C(d)} δ(R_p,c)],

with assumed parameters γ = 0.5 eV/Å and λ = 0.1 eV/Å. Here σ is the vector of Pauli matrices. Summed over R_p, both brackets vanish, so a uniform displacement gives no coupling. Also D(d,R_p) = D(−d,R_p−d)†, as the Hermiticity of ∂V requires.

In units of the primitive vectors (a/2)(0,1,1), (a/2)(1,0,1) and (a/2)(1,1,0), all these R_e and R_p have components −1, 0 or 1. A 3×3×3 mesh for k and for q, with S_e = S_p = {−1,0,1}³, therefore contains the whole of D, and the right side of (10) is zero.

I take

k′ = (2π/a)(0.3, 0.1, 0.2), q′ = (2π/a)(0, 0, 0.4).

Neither lies on the coarse mesh. Write x, y, z for ak′_x/2, ak′_y/2, ak′_z/2 and s for aq′_z/2. The fourfold rotation about q′ separates the z displacement from the other two, so ẑ is a phonon eigenvector. I need α = z.

The γ term sums over the eight neighbours with d_z ≠ 0. In the λ term, the bonds with d_z ≠ 0 cancel for this q′. For the four bonds in the xy plane the bracket gives 2(1−cos s). The result is G̃^z = iA·1 + B_xσ_x + B_yσ_y with

A = 2√2 γ [sin(z+s) − sin z](cos x + cos y),
B_x = 4√2 λ (1−cos s) cos x sin y,
B_y = −4√2 λ (1−cos s) sin x cos y.

The values are A = 0.791 eV/Å, B_x = 0.0710 eV/Å and B_y = −0.301 eV/Å. Carrying out (6) and (8) numerically from all pairs of coarse points gives the same three numbers.

Time reversal and inversion make both bands degenerate at each k, so Hᵂ(k′) is a multiple of the unit matrix and V may be any unitary 2×2 matrix. I quote a quantity that does not depend on this choice, summed over the final pair and averaged over the initial pair:

ḡ = [½ Σ_mn |g_mn|²]^(1/2) = √[ħ/(2Mω)] √(A² + B_x² + B_y²).

For ω I assume the Debye dispersion, ħω = k_BΘ_D |q′|/q_D. One wavevector per primitive cell of volume a³/4 gives q_D a = (24π²)^(1/3), so the lattice constant cancels. With Θ_D = 105 K (compiled value listed by Wikipedia, temperature not stated) and M = 207.2 amu, I get ħω = 3.68 meV and √[ħ/(2Mω)] = 0.0524 Å.

The interpolated coupling of the model is ḡ = 44.5 meV. The spin-dependent terms supply 13.3 % of ḡ², and the spin-independent term supplies the larger part.